\section*{Valley-orbit levels of a silicon donor: tetrahedral symmetry and a model, part 2}

Silicon has six conduction-band valleys at $\mathbf k_\mu=k_0(2\pi/a)\,\hat{\boldsymbol\mu}$, $\hat{\boldsymbol\mu}=\pm\hat x,\pm\hat y,\pm\hat z$, with $a$ the cubic lattice constant. One atom is at the origin, its neighbour at $\boldsymbol\tau=(a/4)(1,1,1)$. A donor at the origin binds one electron in the valley states $\langle\mathbf r|\mu\rangle=F_\mu(\mathbf r)\,\phi_\mu(\mathbf r)$, with $F_\mu$ a real normalised envelope and $\phi_\mu$ the Bloch function. Energies are in meV from the band minimum, lengths in nm. Strain and spin-orbit coupling are neglected, and the site symmetry is $T_d$ (rotation subgroup $T$).

With phases fixed by $\phi_\mu(0)>0$ (part (a)), $P_g\psi(\mathbf r)=\psi(g^{-1}\mathbf r)$ gives
\begin{equation}
P_g|\nu\rangle=|g\nu\rangle .
\label{perm}
\end{equation}
By part (c), a Hermitian operator commuting with every $P_g$ has, in the six states, the form
\begin{equation}
H=E_0\,\mathbf 1-\Delta_gA_g-\Delta_fA_f ,
\label{H}
\end{equation}
with real constants; $A_g$ ($A_f$) has 1 between opposite (perpendicular) valleys and 0 elsewhere. The levels are
\begin{align}
E_{A_1}&=E_0-\Delta_g-4\Delta_f &&(\text{one state}),\nonumber\\
E_{E}&=E_0-\Delta_g+2\Delta_f &&(\text{two states}),\nonumber\\
E_{T_2}&=E_0+\Delta_g &&(\text{three states}).
\label{levels}
\end{align}
The part (d) eigenvectors, ordered $(+x,-x,+y,-y,+z,-z)$, are
\begin{align}
A_1:&\quad (1,1,1,1,1,1)/\sqrt6,\nonumber\\
E:&\quad (1,1,-1,-1,0,0)/2,\quad(-1,-1,-1,-1,2,2)/\sqrt{12},\nonumber\\
T_2:&\quad (1,-1,0,0,0,0)/\sqrt2 \ \text{ and the same on the $y$ and $z$ pairs.}
\end{align}
The $T_2$ vectors are also written $|x-\rangle,|y-\rangle,|z-\rangle$. Inverting the levels,
\begin{equation}
E_0=\frac{E_{A_1}+2E_E+3E_{T_2}}6,\quad \Delta_f=\frac{E_E-E_{A_1}}6,\quad \Delta_g=\frac{3E_{T_2}-2E_E-E_{A_1}}6 .
\label{inv}
\end{equation}
At the donor, the $A_1$ density is six times the one-valley density; $E$ and $T_2$ have none. To first order, the contact potential $V=-U\delta(\mathbf r)$ of part (e) gives $\Delta_g=\Delta_f$ and shifts only $A_1$.

Part (f) takes $\phi_\mu=\sum_{\mathbf G}c_{\mu\mathbf G}\,e^{i(\mathbf k_\mu+\mathbf G)\cdot\mathbf r}$ with $\sum_{\mathbf G}|c_{\mu\mathbf G}|^2=1$, an isotropic mass $m^*$, the envelope $F=(\alpha^3/\pi)^{1/2}e^{-\alpha r}$ and
\begin{equation}
V(r)=-\frac Kr\left[\frac1\varepsilon+\Big(1-\frac1\varepsilon\Big)e^{-r/\lambda}\right],\qquad K=\frac{e^2}{4\pi\varepsilon_0},
\end{equation}
screened for $r\gg\lambda$ and bare for $r\ll\lambda$. It asks for $H_{\mu\nu}=\langle\mu|H|\nu\rangle$, the overlap $S_{\mu\nu}$, and the levels if the overlap is kept.

\subsection*{Solution}

A valley state is properly a packet of conduction-band Bloch states from a region of the zone around $\mathbf k_\mu$. If the six regions are disjoint, the packets are orthogonal, and the crystal Hamiltonian, being diagonal in $\mathbf k$, has no element between them. It contributes only the diagonal band energy, which in the effective-mass approximation is $T=(\hbar^2/2m^*)\int|\nabla F|^2d^3r=\hbar^2\alpha^2/2m^*$, because $|\nabla F|=\alpha F$. The intervalley elements come from $V$ alone. The model evaluates them with the product $F\phi_\mu$, which neglects the change of the periodic part of the Bloch function across the packet:
\begin{equation}
H_{\mu\nu}=T\delta_{\mu\nu}+\sum_{\mathbf G\mathbf G'}c^*_{\mu\mathbf G}c_{\nu\mathbf G'}\,W\big(|\mathbf k_\nu+\mathbf G'-\mathbf k_\mu-\mathbf G|\big),\qquad W(q)=\int F^2V\,e^{i\mathbf q\cdot\mathbf r}d^3r .
\label{Hmodel}
\end{equation}
The angular average of $e^{i\mathbf q\cdot\mathbf r}$ is $\sin(qr)/qr$, and $\int_0^\infty e^{-\beta r}\sin(qr)\,dr=\mathrm{Im}\,[1/(\beta-iq)]=q/(q^2+\beta^2)$, so
\begin{equation}
\int\frac{e^{-\beta r}}{r}e^{i\mathbf q\cdot\mathbf r}d^3r=\frac{4\pi}{q}\int_0^\infty e^{-\beta r}\sin(qr)\,dr=\frac{4\pi}{q^2+\beta^2}.
\label{yuk}
\end{equation}
With $F^2=(\alpha^3/\pi)e^{-2\alpha r}$ the two terms have $\beta=2\alpha$ and $\beta=2\alpha+1/\lambda$:
\begin{equation}
W(q)=-4K\alpha^3\left[\frac{1/\varepsilon}{q^2+4\alpha^2}+\frac{1-1/\varepsilon}{q^2+(2\alpha+1/\lambda)^2}\right].
\label{W}
\end{equation}
At $q=0$ the screened term is $-K\alpha/\varepsilon$. Minimising $T-K\alpha/\varepsilon$ gives $1/\alpha=\varepsilon\hbar^2/(m^*K)\equiv a^*$, where $T=\mathrm{Ry}^*$ and $K\alpha/\varepsilon=2\,\mathrm{Ry}^*$, so the hydrogenic level is $-\mathrm{Ry}^*$. When $q\lambda\ll1$ and $\alpha\lambda\ll1$ for every $q$ in the sum, the second term is the constant $-4K\alpha^3(1-1/\varepsilon)\lambda^2$, its double sum factorises into $\phi_\mu^*(0)\phi_\nu(0)$, and this term acts as the contact potential of part (e). The screened term does not depend on $\lambda$ and keeps its dependence on $q$, so the full potential does not reach that limit.

The product states are not exactly orthogonal. Applying $-\partial/\partial\beta$ to Eq.~(\ref{yuk}) removes the $1/r$ and gives $8\pi\beta/(q^2+\beta^2)^2$; multiplying by $\alpha^3/\pi$ at $\beta=2\alpha$ gives $16\alpha^4/(q^2+4\alpha^2)^2$. $S_{\mu\nu}$ is the double sum of Eq.~(\ref{Hmodel}) with this function in place of $W$. The unit operator commutes with $P_g$, so part (c) applies to it: $S=S_0\mathbf 1+S_gA_g+S_fA_f$. The vectors of part (d) diagonalise $H$ and $S$ together, and $Ha=ESa$ gives $E_\Gamma=h_\Gamma/s_\Gamma$, with $h_\Gamma$ from Eqs.~(\ref{levels}) and
\begin{equation}
s_{A_1}=S_0+S_g+4S_f,\qquad s_E=S_0+S_g-2S_f,\qquad s_{T_2}=S_0-S_g .
\end{equation}

\section*{(g) Numbers}

\emph{Evaluate the levels for $\varepsilon=12$, $m^*=0.3\,m_e$, $\lambda=0.1$ nm and $\alpha=1/a^*$, with silicon Bloch functions from the Cohen--Bergstresser empirical pseudopotential. Do this for a centre on an atom site, on the tetrahedral interstitial site, and off any symmetric site.}

\subsection*{Solution}

The donor parameters are round model values. The crystal potential has Fourier components $V_s(|\mathbf G|^2)\,\frac12(1+e^{-i\mathbf G\cdot\boldsymbol\tau})$, with the form factors of the method, $-0.21$, $0.04$ and $0.08$ Ry at $|\mathbf G|^2=3$, 8 and 11 in units of $(2\pi/a)^2$, and the lattice constant, about $0.54$ nm, is set to $a=0.543$ nm as an input of the model. With 259 plane waves the minimum lies at $k_0=0.854$, or 9.878 nm$^{-1}$, 820 meV above the valence-band top. The program and its output follow this text. Three decimals are carried below only to let the arithmetic be followed; the model does not describe a real donor to that precision.

The envelope has $a^*=2.1167$ nm and $\mathrm{Ry}^*=T=28.345$ meV. Then $\alpha=0.4724$ nm$^{-1}$, and with $K=1439.96$ meV nm, $4K\alpha^3=607.3$ meV nm$^{-2}$, $4\alpha^2=0.893$ nm$^{-2}$ and $(2\alpha+1/\lambda)^2=10.945^2=119.8$ nm$^{-2}$. If the Bloch functions were single plane waves, the couplings would be $-W$ at $q_g=19.76$ nm$^{-1}$ and $q_f=13.97$ nm$^{-1}$, the distances between opposite and perpendicular valleys:
\begin{align}
-W(q_g)&=607.3\left[\frac{0.0833}{390.5+0.9}+\frac{0.9167}{390.5+119.8}\right]=1.22\ \text{meV},\nonumber\\
-W(q_f)&=607.3\left[\frac{0.0833}{195.2+0.9}+\frac{0.9167}{195.2+119.8}\right]=2.03\ \text{meV}.
\end{align}
The full sums on the atom site give $E_0=-32.725$, $\Delta_g=0.178$ and $\Delta_f=0.568$ meV, and Eqs.~(\ref{levels}) give
\begin{align}
E_{A_1}&=-32.725-0.178-2.273=-35.18\ \text{meV},\nonumber\\
E_{T_2}&=-32.725+0.178=-32.55\ \text{meV},\nonumber\\
E_{E}&=-32.725-0.178+1.137=-31.77\ \text{meV}.
\end{align}
The splittings are $E_E-E_{A_1}=3.41$ meV (27.5 cm$^{-1}$), $E_{T_2}-E_{A_1}=2.63$ meV (21.2 cm$^{-1}$) and $E_E-E_{T_2}=0.78$ meV. The test of these formulas does not assume them. Each valley is diagonalised separately and given a random phase, all 36 elements are computed, the matrix is diagonalised numerically, and the levels are labelled by their computed characters. They agree within $10^{-8}$ meV with Eqs.~(\ref{levels}) fed by three elements in the phases of part (a), in which the computed group action is also found to be the permutation of Eq.~(\ref{perm}). The density ratios at the donor come out as 6, 0 and 0.

The centre of gravity lies $4.38$ meV below $-\mathrm{Ry}^*$. The terms $\mathbf G=\mathbf G'$ contribute $W(0)$, whose short-range part is $-607.3\times0.9167/119.8=-4.65$ meV; the terms $\mathbf G\neq\mathbf G'$ supply the remaining $+0.27$ meV. This shift is an intravalley effect and appears in no splitting.

The Bloch functions change the couplings strongly: relative to the plane-wave values they are $0.178/1.22=0.15$ and $0.568/2.03=0.28$. For a pure contact potential both factors would be $|\phi(0)|^2=0.72$ (cell average 1). Only the short-range term can approach that case, and $q_g\lambda\approx2$ is far from it. For the short-range term alone, $\Delta_g/\Delta_f$ is 0.330 at $\lambda=0.1$ nm, 0.963 at 0.01 nm and 1.000 at $10^{-5}$ nm; the program asserts the departure from 1 in the first case and the equality within $10^{-4}$ in the last. The reduction of the short-range term can be followed in real space. The average of $\phi_\mu^*\phi_\nu$ over directions about the atom first changes sign at 0.094 nm for opposite valleys and 0.118 nm for perpendicular ones, against 0.159 and 0.225 nm for plane waves. The regions of positive and negative average contribute $0.694-0.519=0.175$ meV to $\Delta_g$ and $0.77-0.24=0.53$ meV to $\Delta_f$; for plane waves the same split is $1.32-0.23=1.09$ and $1.93-0.16=1.77$ meV. Most of the reduction is therefore a smaller positive part. The larger negative part adds to it, more for $\Delta_g$ than for $\Delta_f$. Pseudopotential Bloch functions also lack the core structure of the true ones in just this region.

The point $\mathbf R=(a/2,0,0)$ is also a $T_d$ site. The operation $\mathbf r\to\mathbf R+g(\mathbf r-\mathbf R)$ is $g$ followed by the translation $\mathbf R-g\mathbf R$, which is zero, $(a,0,0)$ or of the type $(a/2)(1,\pm1,0)$, always a lattice vector. Centring $F$ and $V$ there multiplies $c_{\mu\mathbf G}$ by $e^{i(\mathbf k_\mu+\mathbf G)\cdot\mathbf R}$. The same tests hold, with $|\phi|^2=1.35$ at the site, $E_0=-33.26$, $\Delta_g=1.85$, $\Delta_f=2.49$ meV and levels $A_1$, $T_2$, $E$ at $-45.05$, $-31.41$, $-30.13$ meV. The order is unchanged in this model, while $E_E-E_{A_1}=14.92$ meV is $14.92/3.41=4.4$ times its value on the atom site: the pattern belongs to the symmetry and the sizes to the site.

Displaced from the atom by $(0.03,0.05,0.08)\,a$, the centre gives six different levels, $-34.75$, $-33.69$, $-33.33$, $-31.66$, $-31.58$ and $-31.55$ meV. The potential is the same spherical function, so the degeneracies found before were due to the site symmetry carried by the Bloch functions.

On the atom site $S_0-1=-9.8\times10^{-7}$, $S_g=-2.9\times10^{-6}$ and $S_f=-4.6\times10^{-6}$, so $s_{A_1}-1=(-0.98-2.9-18.4)\times10^{-6}=-2.23\times10^{-5}$. Keeping the overlap changes $E_{A_1}$ by $-h_{A_1}(s_{A_1}-1)=-35.18\times2.23\times10^{-5}=-0.0008$ meV, negligible against the 3.41 meV splitting. This measures non-orthogonality only, not the other errors of the product form.

\section*{(h) Beyond the six states}

\emph{Does Eq.~(\ref{levels}) survive when the six states mix with others? Examine the model with a second envelope of radius $a^*/2$ in each valley, and state when the pattern itself fails.}

\subsection*{Solution}

Let $P$ be the six states and $Q$ an orthogonal set that $T_d$ maps into itself. The eigenvalue equation splits into
\begin{equation}
H_{PP}a+H_{PQ}b=Ea,\qquad H_{QP}a+H_{QQ}b=Eb .
\end{equation}
If $E$ is not an eigenvalue of $H_{QQ}$, the second gives $b=(E-H_{QQ})^{-1}H_{QP}a$, and the first becomes $H_{\rm eff}(E)a=Ea$ with the L\"owdin form
\begin{equation}
H_{\rm eff}(E)=H_{PP}+H_{PQ}(E-H_{QQ})^{-1}H_{QP}.
\end{equation}
The group does not mix $P$ with $Q$, so it acts by blocks $D_P$ and $D_Q$, and invariance of $H$ means $D_PH_{PQ}=H_{PQ}D_Q$, $D_QH_{QQ}=H_{QQ}D_Q$ and $D_QH_{QP}=H_{QP}D_P$. Moving $D_P$ through the three factors in turn shows that it commutes with $H_{\rm eff}(E)$, which is Hermitian for real $E$. Part (c) then gives it the form of Eq.~(\ref{H}) with constants $E_0(E)$, $\Delta_g(E)$, $\Delta_f(E)$. Equations (\ref{levels}) hold without approximation in the enlarged space, provided that each is evaluated at its own energy, for instance $E_{T_2}=E_0(E_{T_2})+\Delta_g(E_{T_2})$.

For envelopes with exponents $\alpha_i,\alpha_j$ the steps of part (f) replace $\alpha^3$ by $(\alpha_i\alpha_j)^{3/2}$ and $2\alpha$ by $\alpha_i+\alpha_j$ in Eq.~(\ref{W}). The radial overlap is $(\alpha_i\alpha_j)^{3/2}\pi^{-1}\,4\pi\int r^2e^{-(\alpha_i+\alpha_j)r}dr=8(\alpha_i\alpha_j)^{3/2}/(\alpha_i+\alpha_j)^3$, and the kinetic element is this times $\hbar^2\alpha_i\alpha_j/2m^*$, since $\nabla F_i\cdot\nabla F_j=\alpha_i\alpha_jF_iF_j$. The second envelope, $\alpha_2=2\alpha$, orthogonalised to the first, defines $Q$. On the atom site the $12\times12$ matrix is diagonalised directly, and each level is tested against the constants of $H_{\rm eff}$ at that energy:
\begin{align}
E_{A_1}&=-36.715-1.728-4(2.661)=-49.09\ \text{meV},\nonumber\\
E_{T_2}&=-38.365+2.824=-35.54\ \text{meV},\nonumber\\
E_E&=-38.776-3.125+2(4.232)=-33.44\ \text{meV}.
\end{align}
The effect is large. $A_1$ falls by $49.09-35.18=13.9$ meV and has weight 0.27 outside the six states, against 0.048 for $T_2$ and 0.024 for $E$, and $E_E-E_{A_1}$ grows from 3.41 to 15.65 meV. The first-order couplings of part (g) are thus not adequate for this model. Compact envelopes couple more strongly, because for $q\gg\alpha_i+\alpha_j$ and $1/\lambda\gg\alpha_i+\alpha_j$ the function $W$ scales as $(\alpha_i\alpha_j)^{3/2}$, a factor 8 for halving the radius. If a contact potential were added to the intravalley potential $-K/(\varepsilon r)$, whose $1s$ state is $F$, only $A_1$ would mix with the second envelope. At $\lambda=0.1$ nm the intervalley elements also favour $A_1$: with them set to zero, the second envelope lowers all six states only from $-32.73$ to $-36.15$ meV, with weight 0.056 outside the original six. Each number is the lowest eigenvalue of its symmetry in a small space, so further envelopes can only lower it. These are upper bounds within the model, and the $A_1$ bound is far from converged: a third envelope of radius $a^*/4$ takes $A_1$ to $-112$ meV but $E$ only to $-33.9$ meV, so that $E_E-E_{A_1}$ rises to 78 meV. The two-envelope values illustrate the mixing and are not predictions. Adding more compact envelopes does not cure this. A fourth, of radius $a^*/8$, takes $A_1$ to about $-1000$ meV, below the valence-band top of the pseudopotential crystal at $-820$ meV (the measured gap of silicon, above 1.1 eV, is larger, but the level would still lie near the valence band), where a model built on the conduction band alone has no meaning. Such an envelope also has 18\% of its momentum density beyond the nearest zone face, so the disjoint regions assumed in part (f) no longer exist; the fraction is already 5\% for $a^*/4$, against 0.5\% for $a^*/2$.

Equations (\ref{inv}) applied to the three levels give $E_0=-37.10$, $\Delta_f=15.65/6=2.61$ and $\Delta_g=(-106.62+66.87+49.09)/6=1.56$ meV, which coincide with none of the three sets above. Constants extracted from observed levels are a relabelling of the levels and are not matrix elements of the potential between fixed states.

The pattern $1+2+3$ fails when the symmetry assumptions fail. An off-centre donor was shown in part (g). A strain that shifts the $\pm z$ valleys by $\delta$ adds $\delta$ to two diagonal elements; if the couplings are held fixed, $|z-\rangle$ moves by $\delta$ away from $|x-\rangle$ and $|y-\rangle$, and the $A_1$ vector acquires the element $2\cdot2\delta/(\sqrt6\sqrt{12})=\sqrt2\,\delta/3$ with the second $E$ vector, so the even states keep the labels $A_1$ and $E$ to a good approximation when $|\delta|\ll6|\Delta_f|$. The odd states do not mix with them. With spin-orbit coupling the six spin states of $T_2$ are no longer held together: the spinor representations of $T_d$ have dimensions 2, 2 and 4, and $T_2$ times spin reduces as a $p$ level does, into four states and two.

\section*{Values computed for the example and the checks}
\begin{verbatim}
valley characters: {'E': 6, '8C3': 0, '3C2': 2, '6S4': 0, '6sd': 2}
multiplicities: {'A1': 1, 'A2': 0, 'E': 1, 'T1': 0, 'T2': 1}
commuting matrices: dimension in Td = 3 , in T = 4
a = 0.543 nm, form factors (Ry) {3: -0.21, 8: 0.04, 11: 0.08}, plane waves = 259
k0 = 0.8537 (2pi/a) = 9.878 1/nm, indirect gap = 820 meV
q_g = 2k0 = 19.76 1/nm, q_f = sqrt2 k0 = 13.97 1/nm
eps = 12.0, m* = 0.3 m_e, lambda = 0.1 nm, K = 1439.96 meV nm
envelope radius = 2.1167 nm, Ry* = kinetic energy = 28.345 meV
-W(q_g) = 1.2208 meV, -W(q_f) = 2.0259 meV
[substitutional] |phi(donor)|^2 = 0.7217 (cell average 1)
[substitutional] E0 = -32.7250, Dg = 0.1775, Df = 0.5683 meV
[substitutional] A1 = -35.1758, T2 = -32.5475, E = -31.7659 meV
[substitutional] E-A1 = 3.4099, T2-A1 = 2.6283, E-T2 = 0.7815 meV
[substitutional] density at donor / one valley: A1 = 6.0000, E = 0.0000, T2 = 0.0000
[substitutional] E-A1 = 27.50, T2-A1 = 21.20 1/cm
[interstitial] |phi(donor)|^2 = 1.3531 (cell average 1)
[interstitial] E0 = -33.2555, Dg = 1.8450, Df = 2.4863 meV
[interstitial] A1 = -45.0456, T2 = -31.4105, E = -30.1280 meV
[interstitial] E-A1 = 14.9176, T2-A1 = 13.6351, E-T2 = 1.2825 meV
[interstitial] density at donor / one valley: A1 = 6.0000, E = 0.0000, T2 = 0.0000
off-site shift (a): [0.03 0.05 0.08]  levels (meV): [-34.754 -33.688 -33.327 -31.662 -31.575 -31.549]
short-range only, lambda = 0.1 nm: Dg/Df = 0.33047, -V0/Df = 8.32463
short-range only, lambda = 0.01 nm: Dg/Df = 0.96314, -V0/Df = 1.04819
short-range only, lambda = 1e-05 nm: Dg/Df = 1.00000, -V0/Df = 1.00000
overlap: S0-1 = -9.76e-07, Sg = -2.91e-06, Sf = -4.60e-06
level change if overlap kept (meV): {'A1': -0.00078, 'E': 0.00017, 'T2': 6e-05}
two envelopes A1: level = -49.0876 meV, weight outside six states = 0.2680
   at this energy E0 = -36.7153, Dg = 1.7283, Df = 2.6610 meV
two envelopes T2: level = -35.5410 meV, weight outside six states = 0.0478
   at this energy E0 = -38.3650, Dg = 2.8240, Df = 3.9014 meV
two envelopes E: level = -33.4370 meV, weight outside six states = 0.0242
   at this energy E0 = -38.7758, Dg = 3.1254, Df = 4.2321 meV
\end{verbatim}
